# Why Fixed Atomic Hardness Leaves Charges on Infinitely Separated Atoms: test program

```python
# RESULT UNDER TEST
# Far-apart atoms, total charge zero. I = ionisation energy, A = affinity,
# chi = (I+A)/2, eta = I-A, q = net atomic charge in units of e.
# Parabolic energies chi*q + eta*q^2/2 leave q_1 = (chi_2-chi_1)/(eta_1+eta_2).
# Exact ensemble energies are piecewise linear and leave every atom neutral
# if and only if min(I) > max(A), for energies convex in the integer charge.
# Energies are in eV, relative to neutral atoms; distances are in angstrom.
import os
for _name in ("OMP_NUM_THREADS", "OPENBLAS_NUM_THREADS", "MKL_NUM_THREADS"):
    os.environ[_name] = "1"        # one core: avoid competing threads
import builtins
from functools import partial
import numpy as np
from scipy import constants as const
from scipy.optimize import linprog, minimize_scalar
from pyscf import gto, scf, cc, fci, mp

print = partial(builtins.print, flush=True)
HARTREE = const.physical_constants["Hartree energy in eV"][0]
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10   # eV angstrom
KB = const.k / const.e                                     # eV/K


def chlorine_energy(charge, spin, basis, method):
    """Frozen-core total energy; method is 'mp2' or 'ccsd(t)'."""
    mol = gto.M(atom="Cl 0 0 0", charge=charge, spin=spin, basis=basis, verbose=0)
    mf = scf.UHF(mol)
    mf.conv_tol = 1e-10
    mf.max_cycle = 200
    mf.kernel()
    assert mf.converged
    if method == "mp2":
        solver = mp.UMP2(mf, frozen=5)
        solver.kernel()
        return solver.e_tot * HARTREE
    solver = cc.UCCSD(mf, frozen=5)
    solver.kernel()
    assert solver.converged
    return (solver.e_tot + solver.ccsd_t()) * HARTREE


def chlorine_data(basis, method):
    """Return I and A of Cl."""
    neutral = chlorine_energy(0, 1, basis, method)
    cation = chlorine_energy(1, 2, basis, method)
    anion = chlorine_energy(-1, 0, basis, method)
    return np.array([cation - neutral, neutral - anion])


def hydrogen_data(basis):
    """Return I and A of H, exact within the basis."""
    atom = scf.UHF(gto.M(atom="H 0 0 0", spin=1, basis=basis, verbose=0))
    atom.kernel()
    anion = scf.RHF(gto.M(atom="H 0 0 0", charge=-1, basis=basis, verbose=0))
    anion.kernel()
    assert atom.converged and anion.converged
    e_h = atom.e_tot * HARTREE
    e_hminus = fci.FCI(anion).kernel()[0] * HARTREE
    return np.array([-e_h, e_h - e_hminus])


def chi_eta(atom):
    return (atom[0] + atom[1]) / 2, atom[0] - atom[1]


def equalised_charge(first, second, coulomb=0.0):
    """Derived formula for the charge on the first atom."""
    chi1, eta1 = chi_eta(first)
    chi2, eta2 = chi_eta(second)
    return (chi2 - chi1) / (eta1 + eta2 - 2 * coulomb)


def parabola(atom):
    """Quadratic through the energies of the anion, neutral atom and cation."""
    return np.polyfit([-1, 0, 1], [-atom[1], 0, atom[0]], 2)


def minimised_parabolas(first, second, coulomb=0.0):
    p1, p2 = parabola(first), parabola(second)
    res = minimize_scalar(
        lambda q: np.polyval(p1, q) + np.polyval(p2, -q) - coulomb * q * q,
        bounds=(-1, 1), method="bounded", options={"xatol": 1e-10})
    return res.x, res.fun


def ensemble_minimum(levels, total_charge=0.0):
    """Minimise over weights of integer-charge states of far-apart atoms.
    levels: one dictionary {integer charge: energy} for each atom."""
    energy, charge, owner = [], [], []
    for i, table in enumerate(levels):
        for q, e in table.items():
            energy.append(e)
            charge.append(q)
            owner.append(i)
    charge, owner = np.array(charge, float), np.array(owner)
    rows = [(owner == i).astype(float) for i in range(len(levels))] + [charge]
    res = linprog(energy, A_eq=np.array(rows),
                  b_eq=[1.0] * len(levels) + [total_charge],
                  bounds=(0, 1), method="highs")
    assert res.success
    means = [float(np.sum((res.x * charge)[owner == i])) for i in range(len(levels))]
    return np.array(means), res.fun


def three_levels(atom):
    return {-1: -atom[1], 0: 0.0, 1: atom[0]}


# Fock space of two one-orbital sites: donor up, down; acceptor up, down
def annihilators():
    lower, sign, one = np.array([[0, 1], [0, 0]]), np.diag([1, -1]), np.eye(2)
    ops = []
    for k in range(4):
        op = np.eye(1)
        for j in range(4):
            op = np.kron(op, sign if j < k else lower if j == k else one)
        ops.append(op)
    return ops


C = annihilators()
N = [c.T @ c for c in C]
N_DONOR, N_ACCEPTOR = N[0] + N[1], N[2] + N[3]


def site_spectrum(donor, acceptor, hop, coulomb=0.0, electrons=2):
    """Energies relative to neutral atoms, and donor charge in each eigenstate."""
    one = np.eye(16)
    h = (-donor[0] * N_DONOR + (donor[0] - donor[1]) * N[0] @ N[1]
         - acceptor[0] * N_ACCEPTOR + (acceptor[0] - acceptor[1]) * N[2] @ N[3]
         + coulomb * (one - N_DONOR) @ (one - N_ACCEPTOR))
    for s in (0, 1):
        h = h - hop * (C[s].T @ C[s + 2] + C[s + 2].T @ C[s])
    keep = np.where(np.isclose(np.diag(N_DONOR + N_ACCEPTOR), electrons))[0]
    values, vectors = np.linalg.eigh(h[np.ix_(keep, keep)])
    q = 1 - np.diag(N_DONOR)[keep] @ vectors**2
    return values + donor[0] + acceptor[0], q


# ---------- H and Cl from electronic-structure calculations ----------
hyd = hydrogen_data("aug-cc-pvdz")
chl = chlorine_data("aug-cc-pvdz", "ccsd(t)")
print("H and Cl far apart, aug-cc-pVDZ")
for name, atom in (("H", hyd), ("Cl", chl)):
    chi, eta = chi_eta(atom)
    print(f"{name}: I = {atom[0]:.3f} eV, A = {atom[1]:.3f} eV")
    print(f"{name}: chi = {chi:.3f} eV, eta = {eta:.3f} eV")

q_formula = equalised_charge(hyd, chl)
q_numeric, e_numeric = minimised_parabolas(hyd, chl)
(chi_h, eta_h), (chi_cl, eta_cl) = chi_eta(hyd), chi_eta(chl)
e_formula = -(chi_cl - chi_h)**2 / (2 * (eta_h + eta_cl))
assert abs(q_formula - q_numeric) < 1e-5
assert abs(e_formula - e_numeric) < 1e-8
assert abs(q_formula) > 1e-3
print(f"fixed hardness: charge on H = {q_formula:+.4f} e")
print(f"fixed hardness: energy = {e_formula:.4f} eV")

# Effect of the larger basis: MP2 difference for Cl, direct values for H
hyd_large = hydrogen_data("aug-cc-pvtz")
basis_step = chlorine_data("aug-cc-pvtz", "mp2") - chlorine_data("aug-cc-pvdz", "mp2")
chl_large = chl + basis_step
print(f"Cl, MP2 step to aug-cc-pVTZ: I {basis_step[0]:+.3f}, A {basis_step[1]:+.3f} eV")
print(f"charge on H with that step = {equalised_charge(hyd_large, chl_large):+.4f} e")

for pair in ((hyd, chl), (hyd_large, chl_large)):
    q_exact, e_exact = ensemble_minimum([three_levels(a) for a in pair])
    assert np.max(np.abs(q_exact)) < 1e-8 and abs(e_exact) < 1e-8
    assert min(a[0] for a in pair) > max(a[1] for a in pair)
print(f"ensemble minimum: charge on H = {abs(q_exact[0]):.4f} e (both bases)")
print(f"smallest I = {min(hyd[0], chl[0]):.3f} eV")
print(f"largest A = {max(hyd[1], chl[1]):.3f} eV")
print(f"initial slope H to Cl, parabolas = {chi_h - chi_cl:.3f} eV")
print(f"initial slope H to Cl, exact lines = {hyd[0] - chl[1]:.3f} eV")
line_cost = q_formula * (hyd[0] - chl[1])
deficit = sum(eta * q_formula * (1 - q_formula) / 2 for eta in (eta_h, eta_cl))
assert q_formula > 0 and abs(line_cost - deficit - e_numeric) < 1e-8
print(f"exact-line cost of that charge = {line_cost:.4f} eV")
print(f"parabolas lie too low there by = {deficit:.4f} eV")

# Ensemble energy of one atom: straight lines, and the parabola's deficit
for atom in (hyd, chl):
    for q in (-0.8, -0.3, 0.2, 0.5, 0.9):
        e_line = ensemble_minimum([three_levels(atom)], q)[1]
        assert abs(e_line - q * (atom[0] if q > 0 else atom[1])) < 1e-7
        gap = e_line - np.polyval(parabola(atom), q)
        assert abs(gap - chi_eta(atom)[1] * abs(q) * (1 - abs(q)) / 2) < 1e-7

# Neutrality criterion for three atoms, with doubly charged states allowed
rng = np.random.default_rng(7)
counts = {True: 0, False: 0}
for _ in range(80):
    ion = rng.uniform(3, 9, 3)
    aff = np.minimum(rng.uniform(-1, 5, 3), ion - 0.5)
    second_ion = ion + rng.uniform(1, 10, 3)
    second_aff = aff - rng.uniform(1, 8, 3)
    levels = [{-2: -aff[i] - second_aff[i], -1: -aff[i], 0: 0.0,
               1: ion[i], 2: ion[i] + second_ion[i]} for i in range(3)]
    charges, _energy = ensemble_minimum(levels)
    expected = bool(ion.min() > aff.max())
    assert (np.max(np.abs(charges)) < 1e-6) == expected
    counts[expected] += 1
assert min(counts.values()) > 10
print(f"random triples: {counts[True]} neutral, {counts[False]} charged")

# ---------- round model pair ----------
donor, acceptor = (5.0, 0.5), (13.0, 3.5)
hop = 0.01
print("Model pair")
for name, atom in (("donor", donor), ("acceptor", acceptor)):
    chi, eta = chi_eta(atom)
    print(f"{name}: I = {atom[0]:.1f} eV, A = {atom[1]:.1f} eV")
    print(f"{name}: chi = {chi:.2f} eV, eta = {eta:.2f} eV")
q_model, e_model = minimised_parabolas(donor, acceptor)
assert abs(q_model - equalised_charge(donor, acceptor)) < 1e-5
print(f"fixed hardness, R infinite: q = {q_model:.4f} e")
print(f"fixed hardness, R infinite: energy = {e_model:.4f} eV")
cost = donor[0] - acceptor[1]
back_cost = acceptor[0] - donor[1]
print(f"cost of one electron, donor to acceptor = {cost:.2f} eV")
print(f"cost of one electron, acceptor to donor = {back_cost:.2f} eV")

# Residual charge from hopping: diagonalisation against perturbation theory.
# The next order changes the charge by a relative amount near 6*(t/cost)^2.
for t in (0.1, 0.01):
    q_diag = site_spectrum(donor, acceptor, t)[1][0]
    q_pert = 2 * t * t * (1 / cost**2 - 1 / back_cost**2)
    assert abs(q_diag / q_pert - 1) < 10 * (t / cost)**2
    print(f"sites, hopping {t:.2f} eV: q = {q_diag:.3e} e (formula {q_pert:.3e})")

# Dependence on distance, with the crossing of neutral and ionic states
r_cross = COULOMB / cost
print(f"Coulomb constant k = {COULOMB:.4f} eV angstrom")
print(f"crossing distance = {r_cross:.3f} angstrom")
for r in (8.0, 12.0, 50.0, 1000.0):
    v = COULOMB / r
    q_fixed = minimised_parabolas(donor, acceptor, v)[0]
    assert abs(q_fixed - equalised_charge(donor, acceptor, v)) < 1e-5
    q_sites = site_spectrum(donor, acceptor, hop, v)[1][0]
    assert q_sites > 0.99 if r < r_cross else q_sites < 0.01
    print(f"R = {r:.0f} angstrom: fixed {q_fixed:.4f} e, sites {q_sites:.5f} e")
q_half = site_spectrum(donor, acceptor, hop, COULOMB / r_cross)[1][0]
assert abs(q_half - 0.5) < 0.01
print(f"sites at the crossing, hopping {hop:.2f} eV: q = {q_half:.3f} e")
widths = []
for t in (0.01, 0.001):
    near = [site_spectrum(donor, acceptor, t, COULOMB / (r_cross + d))[1][0]
            for d in (-0.1, 0.1)]
    widths.append(near[0] - near[1])
assert widths[1] > widths[0] and widths[1] > 0.95

# If the neutrality condition fails, a whole electron moves
weak_donor = (3.0, 0.5)
q_whole = site_spectrum(weak_donor, acceptor, 0.001)[1][0]
assert abs(q_whole - 1) < 1e-4
print(f"donor I = {weak_donor[0]:.1f} eV, hopping 0.001 eV: q = {q_whole:.5f} e")

# Two identical distant donors share one hole
energies, charges = site_spectrum(donor, donor, 1e-6, electrons=1)
shared_parabola = 2 * np.polyval(parabola(donor), 0.5)
assert abs(charges[0] - 0.5) < 1e-6 and abs(energies[0] - donor[0]) < 1e-5
assert abs(donor[0] - shared_parabola - chi_eta(donor)[1] / 4) < 1e-10
print(f"two donors sharing a hole: sites {energies[0]:.4f} eV")
print(f"two donors sharing a hole: parabolas {shared_parabola:.4f} eV")

# Thermal charge transfer in the one-orbital pair without hopping
temperature = 600.0
levels, charges = site_spectrum(donor, acceptor, 0.0)
weights = np.exp(-(levels - levels[0]) / (KB * temperature))
q_thermal = float(weights @ charges / weights.sum())
q_estimate = np.exp(-cost / (KB * temperature)) / 4
assert abs(q_thermal / q_estimate - 1) < 1e-3
print(f"thermal charge at {temperature:.0f} K = {q_thermal:.2e} e")

print("every check passed")
```

Printed output:

```
H and Cl far apart, aug-cc-pVDZ
H: I = 13.588 eV, A = 0.672 eV
H: chi = 7.130 eV, eta = 12.916 eV
Cl: I = 12.572 eV, A = 3.431 eV
Cl: chi = 8.002 eV, eta = 9.142 eV
fixed hardness: charge on H = +0.0395 e
fixed hardness: energy = -0.0172 eV
Cl, MP2 step to aug-cc-pVTZ: I +0.160, A +0.077 eV
charge on H with that step = +0.0433 e
ensemble minimum: charge on H = 0.0000 e (both bases)
smallest I = 12.572 eV
largest A = 3.431 eV
initial slope H to Cl, parabolas = -0.872 eV
initial slope H to Cl, exact lines = 10.157 eV
exact-line cost of that charge = 0.4014 eV
parabolas lie too low there by = 0.4187 eV
random triples: 56 neutral, 24 charged
Model pair
donor: I = 5.0 eV, A = 0.5 eV
donor: chi = 2.75 eV, eta = 4.50 eV
acceptor: I = 13.0 eV, A = 3.5 eV
acceptor: chi = 8.25 eV, eta = 9.50 eV
fixed hardness, R infinite: q = 0.3929 e
fixed hardness, R infinite: energy = -1.0804 eV
cost of one electron, donor to acceptor = 1.50 eV
cost of one electron, acceptor to donor = 12.50 eV
sites, hopping 0.10 eV: q = 8.513e-03 e (formula 8.761e-03)
sites, hopping 0.01 eV: q = 8.758e-05 e (formula 8.761e-05)
Coulomb constant k = 14.3996 eV angstrom
crossing distance = 9.600 angstrom
R = 8 angstrom: fixed 0.5288 e, sites 0.99779 e
R = 12 angstrom: fixed 0.4741 e, sites 0.00221 e
R = 50 angstrom: fixed 0.4097 e, sites 0.00013 e
R = 1000 angstrom: fixed 0.3937 e, sites 0.00009 e
sites at the crossing, hopping 0.01 eV: q = 0.500 e
donor I = 3.0 eV, hopping 0.001 eV: q = 0.99999 e
two donors sharing a hole: sites 5.0000 eV
two donors sharing a hole: parabolas 3.8750 eV
thermal charge at 600 K = 6.29e-14 e
every check passed
```
